# Time-Step and Cell-Size Limits in Explicit Electrostatic Particle-in-Cell Simulation: test program

```python
"""
Result under test: explicit electrostatic particle-in-cell (PIC) simulation with
linear weighting has a sharp time-step limit for cold electrons,
omega_p*dt*cos(k*dx/2) < 2, and an aliasing instability whose growth falls
steeply, without a sharp threshold, as lambda_D/dx rises above about 0.1.
Thermal motion lowers the limit on omega_p*dt to about 1.7 at dx = lambda_D and
1.6 on very fine grids; only the cold limit is tested here. Unresolved Debye lengths cause artificial heating.
Symbols: omega_p plasma frequency, dt time step, dx cell size, k wavenumber,
lambda_D Debye length, vt thermal speed. PIC units: omega_p = 1, density = 1,
electron charge/mass = -1, vacuum permittivity = 1; ions are a fixed background.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import least_squares
from scipy.special import wofz


def run_pic(x, v, weight, cells, dx, dt, steps):
    """Return field Fourier amplitudes, kinetic energy and total energy."""
    x, v = x.copy(), v.copy()
    length = cells * dx
    k = 2 * np.pi * np.fft.rfftfreq(cells, dx)
    poisson = (2 * np.sin(k * dx / 2) / dx) ** 2
    poisson[0] = 1.0
    solver = -1j * np.sin(k * dx) / dx / poisson
    solver[0] = 0.0
    modes = np.zeros((steps, len(k)), complex)
    kinetic, total = np.zeros(steps), np.zeros(steps)
    for n in range(steps):
        s = x / dx
        i = s.astype(np.int64)
        f = s - i
        right = weight * f
        density = np.bincount(i, weight - right, cells + 2)
        density += np.bincount(i + 1, right, cells + 2)
        density[0] += density[cells]
        density[1] += density[cells + 1]
        modes[n] = solver * np.fft.rfft(1.0 - density[:cells] / dx)
        field = np.fft.irfft(modes[n], cells)
        wrapped = np.concatenate((field, field[:2]))
        left_field = wrapped[i]
        acceleration = -(left_field + f * (wrapped[i + 1] - left_field))
        v_new = v + dt * acceleration
        kinetic[n] = 0.5 * np.dot(weight * v, v_new)
        total[n] = kinetic[n] + 0.5 * dx * np.dot(field, field)
        v = v_new
        x += dt * v
        x -= length * np.floor(x / length)
    return modes, kinetic, total


def signal_exponents(signal, interval):
    """Fit two complex exponentials to a uniformly sampled signal."""
    matrix = np.column_stack((signal[1:-1], signal[:-2]))
    a, b = np.linalg.lstsq(matrix, signal[2:], rcond=None)[0]
    return np.log(np.roots([1.0, -a, -b]).astype(complex)) / interval


def fit_growing_wave(signal, dt, stride):
    """Fit exp(g*t)*(a*cos(w*t) + b*sin(w*t)) to a whole real record.

    Sparse samples give starting values. The record is divided by the initial
    growth estimate so that early and late samples have similar weight.
    """
    start = signal_exponents(signal[::stride], stride * dt)
    growth_start = np.max(start.real)
    frequency_start = np.max(np.abs(start.imag))
    time = np.arange(len(signal)) * dt
    scaled = signal * np.exp(-growth_start * time)
    scaled = scaled / np.max(np.abs(scaled))

    def residual(parameters):
        growth, frequency = parameters
        envelope = np.exp((growth - growth_start) * time)
        basis = np.column_stack((envelope * np.cos(frequency * time),
                                 envelope * np.sin(frequency * time)))
        amplitudes = np.linalg.lstsq(basis, scaled, rcond=None)[0]
        return basis @ amplitudes - scaled

    fit = least_squares(residual, [growth_start, frequency_start],
                        x_scale=[0.01, 0.01])
    assert fit.success
    return fit.x[0], fit.x[1], np.sqrt(np.mean(fit.fun**2))


def maxwell_beams(length, positions, beams, vt):
    """Evenly spaced particles in weighted beams out to six thermal speeds."""
    speeds = (np.arange(beams) + 0.5) / beams * 12 * vt - 6 * vt
    beam_weight = np.exp(-speeds**2 / (2 * vt**2))
    beam_weight *= length / (positions * beam_weight.sum())
    lattice = (np.arange(positions) + 0.5) * length / positions
    return (np.tile(lattice, beams), np.repeat(speeds, positions),
            np.repeat(beam_weight, positions))


# Cold plasma: frequency and both sides of the time-step limit
cold_cells = 16
cold_k = 2 * np.pi / cold_cells
cold_factor = np.cos(cold_k / 2)
lattice = (np.arange(4 * cold_cells) + 0.5) / 4
cold_x = lattice + 1e-6 * np.sin(cold_k * lattice)
cold_v = np.zeros_like(lattice)
cold_w = np.full_like(lattice, 0.25)


def cold_exponents(dt, steps):
    modes = run_pic(cold_x, cold_v, cold_w, cold_cells, 1.0, dt, steps)[0]
    return signal_exponents(modes[:, 1], dt)


dt_work = 0.2
freq_pic = np.max(np.abs(cold_exponents(dt_work, 400).imag))
freq_theory = 2 / dt_work * np.arcsin(dt_work * cold_factor / 2)
assert abs(freq_pic - freq_theory) < 1e-5
leapfrog_error = 2 / dt_work * np.arcsin(dt_work / 2) - 1
assert abs(leapfrog_error / (dt_work**2 / 24) - 1) < 0.02
dt_limit = 2 / cold_factor
dt_below, dt_above = 2.02, 2.06
assert dt_below < dt_limit < dt_above
growth_below = np.max(cold_exponents(dt_below, 200).real) * dt_below
growth_above = np.max(cold_exponents(dt_above, 30).real) * dt_above
growth_above_theory = 2 * np.arccosh(dt_above * cold_factor / 2)
assert abs(growth_below) < 1e-4
assert abs(growth_above - growth_above_theory) < 1e-3

# Explicit alias sum for the cold response
p_many = np.arange(-2000, 2001)
for k_test in (0.4, 1.3, 2.5):
    k_alias = k_test - 2 * np.pi * p_many
    shape = np.sinc(k_alias / (2 * np.pi)) ** 2
    assert abs(np.sum(shape**2 * k_alias) - np.sin(k_test)) < 1e-6

# Warm dispersion relation, with dx = 1
p_few = np.arange(-30, 31)


def dielectric(omega, k, vt):
    k_alias = k - 2 * np.pi * p_few
    shape = np.sinc(k_alias / (2 * np.pi)) ** 2
    zeta = omega / (np.sqrt(2) * np.abs(k_alias) * vt)
    z_prime = -2 * (1 + 1j * np.sqrt(np.pi) * zeta * wofz(zeta))
    factor = np.sin(k) / (2 * np.sin(k / 2)) ** 2 / (2 * vt**2)
    return 1 - factor * np.sum(shape**2 * z_prime / k_alias)


def follow_plasma_branch(k_values, vt):
    """Follow the plasma root from long waves until it is strongly damped."""
    omega, roots = 1.0 + 0j, []
    for k in k_values:
        for _ in range(40):
            h = 1e-6
            slope = (dielectric(omega + h, k, vt)
                     - dielectric(omega - h, k, vt)) / (2 * h)
            step = dielectric(omega, k, vt) / slope
            omega -= step
            if abs(step) < 1e-10:
                break
        assert abs(step) < 1e-8
        roots.append(omega)
        if omega.imag < -0.2:
            break
    return np.array(roots)


resolutions = [0.05, 0.1, 0.2, 0.5, 1.0]
scan_k = np.arange(0.06, 2.6, 0.02)
max_growth, growth_k = [], []
for resolution in resolutions:
    branch = follow_plasma_branch(scan_k, resolution)
    best = np.argmax(branch.imag)
    max_growth.append(branch[best].imag)
    growth_k.append(scan_k[best])
assert np.all(np.diff(max_growth) < 0)
assert min(max_growth[:4]) > 0

# Growth in an actual particle run: three cells hold one nonzero wave.
# The fit starts at time 50, after the initial transients have phase-mixed.
# The sine displacement puts the wave in the imaginary Fourier component.
vt_test, k_grow = 0.05, 2 * np.pi / 3
root_theory = follow_plasma_branch(np.linspace(0.06, k_grow, 100), vt_test)[-1]
x, v, w = maxwell_beams(3.0, 36, 1600, vt_test)
x += 1e-8 * np.sin(k_grow * x)
warm_modes = run_pic(x, v, w, 3, 1.0, dt_work, 800)[0]
growth_pic, warm_freq_pic, fit_residual = fit_growing_wave(
    warm_modes[250:, 1].imag, dt_work, 15)
comparison = (f"PIC {growth_pic:.5f}, {warm_freq_pic:.5f}; theory "
              f"{root_theory}; fit residual {fit_residual:.1e}")
assert root_theory.imag > 0, comparison
assert abs(growth_pic / root_theory.imag - 1) < 0.03, comparison
assert abs(warm_freq_pic / root_theory.real - 1) < 0.01, comparison

# Nonlinear heating: identical particles and time step, different cells.
# Here lambda_D = vt = 1. Random velocities avoid false beam echoes; their
# ordinary noise causes slow heating even when the Debye length is resolved.
box, particles, heat_steps = 360.0, 43200, 2000
x = (np.arange(particles) + 0.5) * box / particles
v = np.random.default_rng(4).normal(size=particles)
v -= v.mean()
w = np.full(particles, box / particles)
heating = {}
for cells in (360, 18):
    _, kinetic, total = run_pic(x, v, w, cells, box / cells, dt_work,
                                heat_steps)
    heating[cells] = (np.mean(total[-100:]) / total[0] - 1,
                      np.mean(kinetic[-100:]) / kinetic[0])
fine_gain, fine_ratio = heating[360]
coarse_gain, coarse_ratio = heating[18]
comparison = f"energy change: fine {fine_gain:.5f}, coarse {coarse_gain:.5f}"
assert abs(fine_gain) < 0.03, comparison
assert coarse_gain > 0.03, comparison
assert coarse_gain > 5 * abs(fine_gain), comparison

# Argon discharge example with round model parameters
density, te_ev, ti_ev = 1e16, 3.0, 0.03
gap, drive = 0.025, 13.56e6
ion_mass = 39.95 * const.atomic_mass
omega_p = np.sqrt(density * const.e**2 / (const.epsilon_0 * const.m_e))
debye = np.sqrt(const.epsilon_0 * te_ev / (density * const.e))
time_step = dt_work / omega_p


def wall_drop(te):
    return te * 0.5 * np.log(ion_mass / (2 * np.pi * const.m_e))


def ion_energy(te):
    return wall_drop(te) + te / 2


def ion_angle(te):
    return np.degrees(np.sqrt(ti_ev / (2 * ion_energy(te))))


# Electron flux over the barrier, in thermal-speed units, against Bohm flux
cutoff = np.sqrt(2 * wall_drop(te_ev) / te_ev)
electron_flux = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                     cutoff, 12)[0]
assert abs(electron_flux / np.sqrt(const.m_e / ion_mass) - 1) < 1e-6
slope_width = np.sqrt(ti_ev / (2 * ion_energy(te_ev)))
angle_square = quad(lambda u: np.arctan(slope_width * u)**2
                    * np.exp(-u*u/2) / np.sqrt(2*np.pi), -10, 10)[0]
assert abs(np.degrees(np.sqrt(angle_square)) / ion_angle(te_ev) - 1) < 0.01
te_heated = te_ev * coarse_ratio

print("COLD PLASMA, 16 cells, longest wave")
print(f"working omega_p*dt: {dt_work:.2f}")
print(f"frequency/omega_p, PIC: {freq_pic:.6f}")
print(f"frequency/omega_p, theory: {freq_theory:.6f}")
print(f"leapfrog frequency error, no grid: {100*leapfrog_error:.3f} %")
print(f"omega_p*dt limit in this box: {dt_limit:.4f}")
print(f"growth per step at {dt_below:.2f}, PIC: {growth_below:.1e}")
print(f"growth per step at {dt_above:.2f}, PIC: {growth_above:.4f}")
print(f"growth per step at {dt_above:.2f}, theory: {growth_above_theory:.4f}")
print("ALIASING: largest growth on the scanned plasma branch")
for resolution, growth, k in zip(resolutions, max_growth, growth_k):
    print(f"lambda_D/dx {resolution:.2f}: growth/omega_p {growth:.2e}"
          f" at k*dx {k:.2f}")
print("PARTICLE GROWTH TEST, lambda_D/dx = 0.05, 3 cells")
print(f"k*dx: {k_grow:.4f}")
print(f"growth/omega_p, PIC: {growth_pic:.5f}")
print(f"growth/omega_p, theory: {root_theory.imag:.5f}")
print(f"frequency/omega_p, PIC: {warm_freq_pic:.5f}")
print(f"frequency/omega_p, theory: {root_theory.real:.5f}")
print("HEATING TEST, same particles and time step")
print(f"particles: {particles}; box: {box:.0f} lambda_D")
print(f"duration: {heat_steps*dt_work:.0f} / omega_p")
print(f"total-energy change, dx = 1 lambda_D: {100*fine_gain:.4f} %")
print(f"total-energy change, dx = 20 lambda_D: {100*coarse_gain:.2f} %")
print(f"kinetic-energy ratio, dx = 1 lambda_D: {fine_ratio:.5f}")
print(f"kinetic-energy ratio, dx = 20 lambda_D: {coarse_ratio:.4f}")
print("ARGON DISCHARGE EXAMPLE")
print(f"electron density: {density:.1e} m^-3")
print(f"electron temperature: {te_ev:.2f} eV")
print(f"transverse ion temperature: {ti_ev:.3f} eV")
print(f"gap: {100*gap:.2f} cm; drive: {drive/1e6:.2f} MHz")
print(f"plasma angular frequency: {omega_p:.4e} rad/s")
print(f"Debye length: {debye*1e3:.4f} mm")
print(f"time-step limit for cold electrons: {2/omega_p*1e12:.1f} ps")
print(f"working time step: {time_step*1e12:.2f} ps")
print(f"steps per drive period: {int(np.ceil(1/(drive*time_step)))}")
print(f"cells for dx <= lambda_D: {int(np.ceil(gap/debye))}")
print(f"floating-wall ion energy: {ion_energy(te_ev):.2f} eV")
print(f"rms angle, one direction: {ion_angle(te_ev):.3f} degrees")
print(f"effective electron temperature, this heating run: {te_heated:.3f} eV")
print(f"ion energy if heated to a Maxwellian: {ion_energy(te_heated):.2f} eV")
print(f"rms angle if heated to a Maxwellian: {ion_angle(te_heated):.3f} degrees")
print("done: every assertion held")
```

It prints:

```
COLD PLASMA, 16 cells, longest wave
working omega_p*dt: 0.20
frequency/omega_p, PIC: 0.982365
frequency/omega_p, theory: 0.982365
leapfrog frequency error, no grid: 0.167 %
omega_p*dt limit in this box: 2.0392
growth per step at 2.02, PIC: 3.1e-12
growth per step at 2.06, PIC: 0.2856
growth per step at 2.06, theory: 0.2855
ALIASING: largest growth on the scanned plasma branch
lambda_D/dx 0.05: growth/omega_p 2.41e-02 at k*dx 2.26
lambda_D/dx 0.10: growth/omega_p 1.37e-02 at k*dx 1.68
lambda_D/dx 0.20: growth/omega_p 8.09e-04 at k*dx 0.94
lambda_D/dx 0.50: growth/omega_p 1.32e-06 at k*dx 0.32
lambda_D/dx 1.00: growth/omega_p 6.90e-09 at k*dx 0.14
PARTICLE GROWTH TEST, lambda_D/dx = 0.05, 3 cells
k*dx: 2.0944
growth/omega_p, PIC: 0.02013
growth/omega_p, theory: 0.02007
frequency/omega_p, PIC: 0.52394
frequency/omega_p, theory: 0.52368
HEATING TEST, same particles and time step
particles: 43200; box: 360 lambda_D
duration: 400 / omega_p
total-energy change, dx = 1 lambda_D: 0.1805 %
total-energy change, dx = 20 lambda_D: 120.18 %
kinetic-energy ratio, dx = 1 lambda_D: 0.99968
kinetic-energy ratio, dx = 20 lambda_D: 2.1605
ARGON DISCHARGE EXAMPLE
electron density: 1.0e+16 m^-3
electron temperature: 3.00 eV
transverse ion temperature: 0.030 eV
gap: 2.50 cm; drive: 13.56 MHz
plasma angular frequency: 5.6415e+09 rad/s
Debye length: 0.1288 mm
time-step limit for cold electrons: 354.5 ps
working time step: 35.45 ps
steps per drive period: 2081
cells for dx <= lambda_D: 195
floating-wall ion energy: 15.54 eV
rms angle, one direction: 1.780 degrees
effective electron temperature, this heating run: 6.482 eV
ion energy if heated to a Maxwellian: 33.57 eV
rms angle if heated to a Maxwellian: 1.211 degrees
done: every assertion held
```
